**Conductance change from one moved scatterer in a coherent metal sheet**

The program examines \(\langle(\Delta g)^2\rangle=24s^2(2/\beta)\kappa(L/W)S_3\), where \(g=G/(e^2/h)\), \(s\) is the spin degeneracy, \(\beta\) is 1 with time-reversal symmetry and 2 without, and \(L\) and \(W\) are the sheet's length and width. The strength \(\kappa\) is the moved scatterer's phase-memory loss coefficient divided by the diffusion constant, and \(S_3\) is the sum of inverse cubes of the dimensionless diffusion-mode values. Matrix inversions on a diffusion grid assert the first-order trace formula, the size-independent visit count and the logarithmic growth of returns. A recursive quantum calculation, itself asserted against dense inversion, moves near-unitary impurities by one lattice site. In this run its rms change falls by 6%, with a sampling error of about 3 percentage points, while the impurity number rises from 41 to 197; the program asserts that the largest-to-smallest ratio lies between 0.75 and 1.25. It also asserts, within broad stated tolerances, the rms change corrected for repeated visits, the mean conductance and the variance at fixed impurity number. For the thin-film example the output gives a zero-temperature rms change of 0.123 \(e^2/h\), or 4.8 µS, and sizes thermal smearing, dephasing and other neglected effects. The rms values at 0.1 K and the rms factor at 4 K include thermal smearing but not dephasing.

## Program and output

```python
# RESULT UNDER TEST: moving one scatterer in a coherent metal sheet gives
#   <(change of g)^2> = 24 s^2 (2/beta) kappa (L/W) S3,   g = G/(e^2/h),
#   S3 = sum over n>=1, m>=0 of [pi^2 (n^2 + m^2 L^2/W^2)]^-3,
# independent of L at fixed L/W, to leading order in 1/(k*ell).
# s: spin degeneracy; beta: 1 with time reversal, 2 without; L, W: length, width;
# kappa = (phase-memory loss coefficient of the moved scatterer)/(diffusion constant);
# ell: mean free path. The lattice model has hopping 1, spacing 1 and s = 1.
import numpy as np
from scipy.integrate import quad
from scipy import constants as sc

rng = np.random.default_rng(7)
inv = np.linalg.inv


def diffusion_modes(aspect=1.0, nmax=60):
    n = np.arange(1, nmax + 1)[:, None]
    m = np.arange(nmax + 1)[None, :]
    return n, m, np.pi**2 * (n**2 + (m * aspect)**2)


def diffusion_grid(n):
    """Minus Laplacian on the unit square: absorbing in x, reflecting in y."""
    ax = 2 * np.eye(n - 1) - np.eye(n - 1, k=1) - np.eye(n - 1, k=-1)
    ay = 2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)
    ay[0, 0] = ay[-1, -1] = 1
    return n**2 * (np.kron(ax, np.eye(n)) + np.kron(np.eye(n - 1), ay))


n_mode, m_mode, lam = diffusion_modes()
S2, S3 = np.sum(lam**-2.0), np.sum(lam**-3.0)

# Point absorber: direct matrix inversion against the continuum mode sum.
n = 30
ix, iy, weak = 9, 11, 1e-3
site = ix * n + iy
lap = diffusion_grid(n)
before = np.sum(inv(lap)**2)
lap[site, site] += weak * n**2
trace_drop = before - np.sum(inv(lap)**2)
x0, y0 = (ix + 1) / n, (iy + 0.5) / n
density = 2 * np.sin(np.pi * n_mode * x0)**2 * np.where(
    m_mode == 0, 1.0, 2 * np.cos(np.pi * m_mode * y0)**2)
trace_formula = 2 * weak * np.sum(density / lam**3)
assert abs(trace_drop / trace_formula - 1) < 0.03  # grid error

# Random walks that cross: mean visits per site, and the return logarithm.
visits, returns = {}, {}
for n in (20, 40):
    P = inv(diffusion_grid(n))
    from_contact = 4 * n**2 * P[:n].mean(axis=0)
    total = np.sum(from_contact * np.repeat(np.arange(1, n), n))
    visits[n] = total / (n * (n - 1))
    c = (n // 2 - 1) * n + n // 2
    returns[n] = n**2 * P[c, c]
    assert abs(visits[n] / (2 / 3) - 1) < 0.06  # lattice end correction
return_growth = returns[40] - returns[20]
assert abs(return_growth / (np.log(2) / (2 * np.pi)) - 1) < 0.05

# Lattice metal with strong site impurities: input to the diffusion theory.
E, U, conc = -1.5, -4.0, 0.10
kx = (np.arange(400000) + 0.5) * 2 * np.pi / 400000
z = E + 1e-4j + 2 * np.cos(kx)
g_line = 1 / (np.sqrt(z - 2) * np.sqrt(z + 2))
G_local = g_line.mean()
weight = -g_line.imag / np.sum(-g_line.imag)
dos = -G_local.imag / np.pi
vx2 = np.sum(weight * 4 * np.sin(kx)**2)
vx_abs = np.sum(weight * 2 * np.abs(np.sin(kx)))
overlap = np.sum(weight * np.cos(kx))**2
site_rate = -2 * (U / (1 - U * G_local)).imag
D_lat = vx2 / (conc * site_rate)
ell_lat = np.sqrt(2 * vx2) / (conc * site_rate)
contact_length = 2 * D_lat / vx_abs
kappa_lat = site_rate * (1 - overlap) / D_lat


def lead(w):
    m = np.arange(1, w + 1)
    chi = np.sqrt(2 / (w + 1)) * np.sin(np.pi * np.outer(m, m) / (w + 1))
    e = E + 2 * np.cos(np.pi * m / (w + 1)) + 1e-12j
    surface = (e - np.sqrt(e - 2) * np.sqrt(e + 2)) / 2
    return (chi * surface) @ chi.T


def fixed_number_sample(length, w):
    """Random positions for the same number of impurities in every sample."""
    pot = np.zeros(length * w)
    count = int(round(conc * length * w))
    pot[rng.choice(length * w, count, replace=False)] = U
    return pot.reshape(length, w)


def transmissions(pots, sigma):
    """Transmission of many samples at once; pots is (sample, length, width)."""
    length, w = pots.shape[1:]
    unit = np.eye(w)
    clean = E * unit + np.eye(w, k=1) + np.eye(w, k=-1)
    g, full = sigma, None
    for j in range(length):
        end = sigma if j == length - 1 else 0
        g = inv(clean - pots[:, j, :, None] * unit - g - end)
        full = g if full is None else -g @ full
    gamma = -2 * sigma.imag
    return np.sum((gamma @ full @ gamma) * full.conj(), axis=(1, 2)).real


def move_scatterers(pot, sigma):
    """Transmission and its exact change for each one-site sideways move."""
    length, w = pot.shape
    gamma = -2 * sigma.imag
    kin = -np.eye(w, k=1) - np.eye(w, k=-1)
    bare = [E * np.eye(w) - kin - np.diag(p) for p in pot]
    left, chain = [], []
    for j in range(length):
        g = inv(bare[j] - (left[-1] if j else sigma))
        chain.append(-g @ chain[-1] if j else g)
        left.append(g)
    right, back = [None] * length, [None] * length
    for j in range(length - 1, 0, -1):
        last = j == length - 1
        g = inv(bare[j] - (sigma if last else right[j + 1]))
        back[j] = g if last else -back[j + 1] @ g
        right[j] = g
    full = -inv(bare[-1] - left[-2] - sigma) @ chain[-2]
    T = np.trace(gamma @ full @ gamma @ full.conj().T).real
    K = gamma @ full.conj().T @ gamma
    changes, places = [], []
    for j in range(1, length - 1):
        if abs(j + 0.5 - length / 2) >= w / 4:
            continue
        i = np.flatnonzero((pot[j, :-1] != 0) & (pot[j, 1:] == 0))
        if len(i) == 0:
            continue
        G = inv(bare[j] - left[j - 1] - right[j + 1])
        B, A = -G @ chain[j - 1], -back[j + 1] @ G
        X = B @ K @ A
        Y = B @ gamma @ B.conj().T
        Z = A.conj().T @ gamma @ A
        pair = np.stack([i, i + 1], axis=1)
        r, s = pair[:, :, None], pair[:, None, :]
        M = inv(np.diag([-1 / U, 1 / U]) - G[r, s])
        first = 2 * np.einsum('mab,mba->m', M, X[r, s]).real
        Mh = M.conj().transpose(0, 2, 1)
        second = np.einsum('mab,mba->m', M @ Y[r, s], Mh @ Z[r, s]).real
        changes.extend(first + second)
        places.extend((j, q) for q in i)
    return T, np.array(changes), places


def dense_transmission(pot, sigma):
    length, w = pot.shape
    kin = -np.eye(w, k=1) - np.eye(w, k=-1)
    hop = np.eye(length, k=1) + np.eye(length, k=-1)
    H = np.kron(np.eye(length), kin) - np.kron(hop, np.eye(w))
    H = H.astype(complex) + np.diag(pot.ravel())
    H[:w, :w] += sigma
    H[-w:, -w:] += sigma
    G = inv(E * np.eye(length * w) - H)[-w:, :w]
    gamma = -2 * sigma.imag
    return np.trace(gamma @ G @ gamma @ G.conj().T).real


# The recursive results must agree with inversion of the whole Hamiltonian.
trial = np.zeros((6, 8))
trial[2, 3] = trial[4, 1] = trial[3, 5] = U
sig = lead(8)
T0, dT, where = move_scatterers(trial, sig)
T_dense = dense_transmission(trial, sig)
assert len(dT) == 3 and abs(T0 - T_dense) < 1e-8
assert abs(transmissions(trial[None], sig)[0] - T_dense) < 1e-8
for change, (j, i) in zip(dT, where):
    moved = trial.copy()
    moved[j, i], moved[j, i + 1] = 0, U
    assert abs(dense_transmission(moved, sig) - T0 - change) < 1e-8


def repeated_visit_factor(n, kappa):
    """Finite absorber over first-order effect, with grid spacing ell."""
    base = diffusion_grid(n)
    P = inv(base)
    cube = np.diag(P @ P @ P)
    exact = linear = 0.0
    for i in range(n - 1):
        if abs((i + 1) / n - 0.5) > 0.25:
            continue
        for j in range(n):
            q = i * n + j
            changed = base.copy()
            changed[q, q] += kappa * n**2
            exact += np.sum(P**2) - np.sum(inv(changed)**2)
            linear += 2 * kappa * n**2 * cube[q]
    return exact / linear


# Moved scatterers lie in the central half of the effective length.
central = 1 + 2 * np.sin(np.pi * n_mode / 2) / (np.pi * n_mode)
rms_first = np.sqrt(48 * kappa_lat * np.sum(central / lam**3))
rows = []
for width, samples, extra in ((24, 100, 300), (34, 70, 120), (48, 45, 40)):
    length = int(round(width - contact_length))
    sig = lead(width)
    Ts, squares = [], []
    for _ in range(samples):
        T, changes, _ = move_scatterers(fixed_number_sample(length, width), sig)
        Ts.append(T)
        squares.append(np.mean(changes**2))
    pots = np.array([fixed_number_sample(length, width) for _ in range(extra)])
    Ts = np.concatenate([Ts, transmissions(pots, sig)])
    rms = np.sqrt(np.mean(squares))
    err = np.std(squares, ddof=1) / np.sqrt(samples) / (2 * rms)
    factor = repeated_visit_factor(int(round(width / ell_lat)), kappa_lat)
    g_drude = 2 * np.pi * dos * D_lat * width / (length + contact_length)
    g_pred = g_drude - np.log(width / ell_lat) / np.pi
    rows.append((width, length, int(round(conc * width * length)), rms, err,
                 rms_first * np.sqrt(factor), np.mean(Ts), g_pred,
                 np.var(Ts, ddof=1), len(Ts)))
var_sim = sum(r[8] * r[9] for r in rows) / sum(r[9] for r in rows)

# A varying impurity number adds a variance that follows the count itself.
small_w, small_l = rows[0][:2]
pots = U * (rng.random((400, small_l, small_w)) < conc)
T_vary = transmissions(pots, lead(small_w))
counts = np.count_nonzero(pots, axis=(1, 2))
var_vary = np.var(T_vary, ddof=1)
var_count = np.cov(T_vary, counts)[0, 1]**2 / np.var(counts, ddof=1)

print("LATTICE TEST (hopping = spacing = 1, one spin)")
print(f"energy {E}, impurity {U}, concentration {conc}")
print(f"mean free path {ell_lat:.2f} sites; contact length {contact_length:.2f}")
print(f"kappa {kappa_lat:.3f}; position overlap A {overlap:.3f}")
print(f"first-order rms change {rms_first:.3f} e2/h (central half)")
for r in rows:
    print(f"W={r[0]}, L={r[1]} sites: {r[2]} scatterers, var g {r[8]:.3f}")
    print(f"  rms {r[3]:.3f} +- {r[4]:.3f}; with revisits {r[5]:.3f} e2/h")
    print(f"  mean g {r[6]:.2f}; diffusion estimate {r[7]:.2f}")
size_ratio = rows[-1][3] / rows[0][3]
classical_ratio = np.sqrt(rows[0][2] / rows[-1][2])
print(f"rms largest/smallest {size_ratio:.3f}; 1/sqrt(N) law {classical_ratio:.3f}")
print(f"variance of g: lattice {var_sim:.3f}, diffuson {12*S2:.3f}")
print(f"W={small_w}, varying number: var g {var_vary:.3f}, "
      f"from count {var_count:.3f}")
# Sampling plus logarithmic and ballistic corrections set these tolerances.
assert 0.75 < size_ratio < 1.25
for r in rows:
    assert 0.70 < r[3] / r[5] < 1.35  # other corrections of order 1/(k ell)
    assert abs(r[6] / r[7] - 1) < 0.30
assert 0.60 < var_sim / (12 * S2) < 1.45
# Two sampled variances, each uncertain by nearly ten per cent.
assert abs((var_vary - var_count) / rows[0][8] - 1) < 0.35

print("DIFFUSION TESTS")
print(f"S3 for a square {S3:.6f}")
print(f"trace drop: direct/formula {trace_drop/trace_formula:.4f}")
print(f"visits per site, grid 20 and 40: {visits[20]:.3f}, {visits[40]:.3f}")
print(f"return growth on doubling L {return_growth:.4f}; log law "
      f"{np.log(2)/(2*np.pi):.4f}")

# Film example: lengths in nm until converted to SI for the diffusion constant.
kF, ell, thick, shift, temp = 12.0, 2.0, 2.0, 0.25, 0.1
cross = 4 * np.pi / kF**2
plane_average = quad(lambda u: np.cos(kF * shift * u), 0, 1)[0]
A_film = (np.sin(kF * shift) / (kF * shift))**2
assert abs(plane_average**2 - A_film) < 1e-10
kappa = 3 * cross * (1 - A_film) / (ell * thick)
vF = sc.hbar * kF * 1e9 / sc.m_e
D = vF * ell * 1e-9 / 3
dos_sheet = sc.m_e * kF * 1e9 * thick * 1e-9 / (np.pi**2 * sc.hbar**2)
g_film = 2 * np.pi * sc.hbar * dos_sheet * D
rms_film = np.sqrt(24 * 4 * 2 * kappa * S3)
unit_uS = sc.e**2 / sc.h * 1e6
density_scatt = 1 / (cross * ell)


def window_overlap(x):
    return (x / np.tanh(x / 2) - 2) / (4 * np.sinh(x / 2)**2)


def fermi_window(x):
    return 1 / (4 * np.cosh(x / 2)**2)


direct = quad(lambda y: fermi_window(y) * fermi_window(y + 1), -40, 40,
              epsabs=1e-11, limit=200)[0]
assert abs(direct - window_overlap(1.0)) < 1e-8
x_grid = (np.arange(4000) + 0.5) * 0.01
w_grid = 2 * 0.01 * window_overlap(x_grid)
assert abs(np.sum(w_grid) - 1) < 1e-4


def thermal_rms_factor(L_nm, T):
    scale = sc.k * T * (L_nm * 1e-9)**2 / (sc.hbar * D)
    modes = diffusion_modes(nmax=20)[2].ravel()
    acc = 0.0
    for x, w in zip(x_grid, w_grid):
        e = x * scale
        acc += w * np.sum(8 * modes / (modes**2 + e**2)**2
                          + 4 * (1 / (modes + 1j * e)**3).real)
    return np.sqrt(acc / np.sum(12 / modes**3))


print("FILM EXAMPLE (spin included, square sheets)")
print(f"k {kF} /nm, ell {ell} nm, thickness {thick} nm, move {shift} nm")
print(f"cross-section {cross:.4f} nm2; A {A_film:.4f}; kappa {kappa:.4f}")
print(f"scatterer density {density_scatt:.2f} /nm3; D {D*1e4:.2f} cm2/s")
print(f"sheet conductance {g_film:.1f} e2/h = {g_film*unit_uS/1000:.3f} mS")
print(f"zero-temperature rms {rms_film:.4f} e2/h = {rms_film*unit_uS:.2f} uS")
print(f"relative rms change {rms_film/g_film:.2e}")
for L_nm in (100, 200, 400):
    N = density_scatt * L_nm**2 * thick
    f = thermal_rms_factor(L_nm, temp)
    print(f"L={L_nm} nm: N {N:.3g}, 1/N {1/N:.2e}, "
          f"rms at {temp} K {f*rms_film:.4f} e2/h")
print(f"L=200 nm at 4 K: thermal rms factor {thermal_rms_factor(200, 4):.3f}")
thouless = np.pi**2 * sc.hbar * D / (200e-9)**2
print(f"Thouless energy at 200 nm {thouless/sc.e*1e6:.1f} ueV "
      f"= {thouless/sc.k:.2f} K")
ee_rate = sc.k * temp / sc.hbar * np.log(g_film / 2) / g_film
L_phi = np.sqrt(D / ee_rate) * 1e9
print(f"electron-electron dephasing length at {temp} K {L_phi:.0f} nm")
assert L_phi > 400
revisit = kappa * np.log(200 / ell) / (2 * np.pi)
weak_loc = 2 / np.pi * np.log(200 / ell) / g_film
print(f"repeated-visit logarithm at 200 nm {100*revisit:.1f} % of mean square")
print(f"weak-localization correction at 200 nm {100*weak_loc:.1f} % of G")
print(f"strong spin-orbit limit: rms {rms_film/2:.4f} e2/h")
L_T = np.sqrt(sc.hbar * D / (sc.k * 300)) * 1e9
L_ph = np.sqrt(D * sc.hbar / (2 * np.pi * sc.k * 300)) * 1e9
print(f"300 K: thermal length {L_T:.1f} nm")
print(f"300 K: phonon dephasing length {L_ph:.1f} nm (coupling 1, rough)")
print("every check passed")
```

It prints:

```
LATTICE TEST (hopping = spacing = 1, one spin)
energy -1.5, impurity -4.0, concentration 0.1
mean free path 4.42 sites; contact length 6.73
kappa 0.880; position overlap A 0.141
first-order rms change 0.288 e2/h (central half)
W=24, L=17 sites: 41 scatterers, var g 0.207
  rms 0.255 +- 0.004; with revisits 0.225 e2/h
  mean g 2.90; diffusion estimate 3.41
W=34, L=27 sites: 92 scatterers, var g 0.198
  rms 0.243 +- 0.005; with revisits 0.223 e2/h
  mean g 2.71; diffusion estimate 3.29
W=48, L=41 sites: 197 scatterers, var g 0.181
  rms 0.239 +- 0.005; with revisits 0.219 e2/h
  mean g 2.48; diffusion estimate 3.17
rms largest/smallest 0.936; 1/sqrt(N) law 0.456
variance of g: lattice 0.201, diffuson 0.186
W=24, varying number: var g 0.478, from count 0.259
DIFFUSION TESTS
S3 for a square 0.001212
trace drop: direct/formula 1.0022
visits per site, grid 20 and 40: 0.700, 0.683
return growth on doubling L 0.1100; log law 0.1103
FILM EXAMPLE (spin included, square sheets)
k 12.0 /nm, ell 2.0 nm, thickness 2.0 nm, move 0.25 nm
cross-section 0.0873 nm2; A 0.0022; kappa 0.0653
scatterer density 5.73 /nm3; D 9.26 cm2/s
sheet conductance 122.2 e2/h = 4.735 mS
zero-temperature rms 0.1232 e2/h = 4.77 uS
relative rms change 1.01e-03
L=100 nm: N 1.15e+05, 1/N 8.73e-06, rms at 0.1 K 0.1230 e2/h
L=200 nm: N 4.58e+05, 1/N 2.18e-06, rms at 0.1 K 0.1198 e2/h
L=400 nm: N 1.83e+06, 1/N 5.45e-07, rms at 0.1 K 0.0975 e2/h
L=200 nm at 4 K: thermal rms factor 0.308
Thouless energy at 200 nm 150.4 ueV = 1.75 K
electron-electron dephasing length at 0.1 K 1450 nm
repeated-visit logarithm at 200 nm 4.8 % of mean square
weak-localization correction at 200 nm 2.4 % of G
strong spin-orbit limit: rms 0.0616 e2/h
300 K: thermal length 4.9 nm
300 K: phonon dephasing length 1.9 nm (coupling 1, rough)
every check passed
```
